Notes: neck and spreading resistance of a 4H-SiC DMOSFET, worked backwards

Three test cells, three unknowns. I want the resistivity ρ_J of the current-spreading layer (CSL), the resistivity ρ_D of the drift layer below it, and the zero-bias depletion width W₀ that the p-wells push into the CSL. The readings are made up for this exercise and rounded as data are.

Geometry and readings

The cells are long stripes of pitch p = 5000 nm, with one neck per pitch. The wells are x_p = 600 nm deep and reach the same distance x_p beneath each gate edge. The CSL runs from the surface to depth d = 3500 nm, and the drift layer below it is t_D = 8000 nm thick. The cells differ in gate width W_G alone. The specific resistance r is resistance times total cell area, with the channel, contact and substrate parts already taken off.

Cell 1: W_G = 2200 nm, r₁ = 1.110 mΩ cm²
Cell 2: W_G = 2600 nm, r₂ = 0.892 mΩ cm²
Cell 3: W_G = 3400 nm, r₃ = 0.775 mΩ cm²

Each reading carries an independent standard error σ = 0.002 mΩ cm².

Forward model

My premises: each layer has a constant resistivity; the drain voltage is small enough for W₀ to be the same along the neck walls and under the wells; at each depth the current density is uniform over the width open to it.

Depletion on both sides narrows the neck to

a = W_G − 2x_p − 2W₀.

The neck ends at the lower depletion edge, so its length is L = x_p + W₀. Per unit stripe length its resistance is ρ_J L/a, and multiplying by the pitch gives

R_JFET,sp = ρ_J p L/a.

Below the neck the current widens at 45° on both sides, so at distance y it fills a width a + 2y. A slice dy adds ρ_J p dy/(a + 2y). The CSL thickness left below the neck is t = d − x_p − W₀. Two cases follow.

If t < (p − a)/2, neighbouring cones don't meet in the CSL, and its spreading part is
(ρ_J p/2) ln((a + 2t)/a).

If t ≥ (p − a)/2, they merge at y = (p − a)/2. From there the full pitch conducts, and the part is
(ρ_J p/2) ln(p/a) + ρ_J [t − (p − a)/2].

I take the merged case and check it afterwards. The drift layer then carries uniform current and adds ρ_D t_D. Altogether

r = ρ_J G + ρ_D t_D,
G = pL/a + (p/2) ln(p/a) + t − (p − a)/2.

Taking the unknowns apart

The drift term is the same in all three cells, so it drops out of differences. The ratio of two differences loses ρ_J as well:

Q = (r₁ − r₂)/(r₂ − r₃) = (G₁ − G₂)/(G₂ − G₃).

The right side contains one unknown, W₀. The left side is 1.863.

Before solving, I want to know whether two values of W₀ could give the same Q. At fixed W₀, G falls with W_G at the rate

g = pL/a² + p/(2a) − 1/2,

so each difference of G is an integral of g over W_G. Differentiating at fixed W_G, where a changes by −2 and L by +1 per unit of W₀, I get

∂ ln g/∂W₀ = 4/[a − a³/(p(a + 2L))].

For 0 < a ≤ p/2 the bracket is positive. Its derivative with respect to a is 1 − a²(2a + 6L)/[p(a + 2L)²]. This is positive too, because a²(2a + 6L) ≤ p(a² + 3aL) < p(a + 2L)². Narrow necks therefore respond more strongly in relative terms, G₁ − G₂ grows faster than G₂ − G₃, and Q rises strictly with W₀. The widest cell has W_G − 2x_p = 2200 nm, below p/2, so the condition holds for all three.

Cones merge in the CSL for all cells as long as W₀ ≤ 450 nm, the limit set by cell 1. Between zero and this limit the equation has one root:

W₀ = 319.8 nm.

The rest is linear:

ρ_J = (r₁ − r₂)/(G₁ − G₂) = 0.260 Ω cm,
ρ_D = (r₃ − ρ_J G₃)/t_D = 0.750 Ω cm.

Check of the case: in cell 1, a = 360 nm and the cones merge 2320 nm below the neck. The CSL offers t = 2580 nm, so the merged formula was the right one. Cells 2 and 3 have wider necks and merge sooner.

Cell 1 now splits into 0.332 mΩ cm² for the neck, 0.178 mΩ cm² for the CSL below it and 0.600 mΩ cm² for the drift layer.

How reading errors carry through

Let the readings shift by small amounts δ₁, δ₂, δ₃. I need the slope of G at fixed W_G:

G′ = dG/dW₀ = 2p/a + 2pL/a² − 2.

Define M₁₂ = (G₁′ − G₂′)/(G₁ − G₂), M₂₃ = (G₂′ − G₃′)/(G₂ − G₃) and K = M₁₂ − M₂₃. K is the slope of ln Q, positive by the argument above. To first order

δW₀ = (1/K) [(δ₁ − δ₂)/(r₁ − r₂) − (δ₂ − δ₃)/(r₂ − r₃)],
δρ_J/ρ_J = (δ₁ − δ₂)/(r₁ − r₂) − M₁₂ δW₀,
δρ_D = (δ₃ − G₃ δρ_J − ρ_J G₃′ δW₀)/t_D.

I collect the coefficient of each δ first and then add the three contributions in quadrature. Adding the errors of W₀ and ρ_J as if they were independent would be wrong, since both come from the same readings. The standard errors give

W₀ = 319.8 ± 8.0 nm,
ρ_J = 0.260 ± 0.015 Ω cm,
ρ_D = 0.750 ± 0.012 Ω cm.

In relative terms these are 2.5, 5.7 and 1.6 percent. The CSL resistivity comes out worst.

The errors of ρ_J and W₀ have a correlation coefficient of -0.99: a wider depletion layer can be traded against a lower resistivity. The neck resistance of cell 1 feels both,

δ ln R_JFET,sp = δρ_J/ρ_J + (1/L + 2/a) δW₀,

and here the two errors largely cancel. Its relative standard error is 0.89 percent, less than a quarter of that of ρ_J. The data fix the resistance of this neck better than the resistivity inside it.

Two systematic errors follow from the same algebra.

A common offset δ in all readings, such as a channel part taken off wrongly, cancels in both differences. W₀ and ρ_J stay put, and ρ_D shifts by δ/t_D. For an offset as large as σ that is 0.0025 Ω cm.

A common scale factor, such as a wrong cell area, leaves Q and hence W₀ unchanged. Both resistivities are multiplied by that factor.

So W₀ is immune to both errors, ρ_J to the offset, and ρ_D to neither.